**One-dimensional against multimode Huang–Rhys factors**

The program tests that $S_{\rm 1D}=\omega_{\rm eff}\Delta Q^2/2\hbar$ is never below $S_{\rm tot}=\sum_k\omega_k\Delta Q_k^2/2\hbar$. Here $\omega_k$ are the mode frequencies, $\Delta Q_k$ the mass-weighted displacements, and $\omega_{\rm eff}^2$ the $\Delta Q_k^2$-weighted mean of $\omega_k^2$. It asserts the bound for 200 random coupled Hessians, comparing the curvature of an energy scan with the normal modes. Diagonalized displaced oscillators test the phonon numbers, the zero-phonon weights and the thermal variances. A numerical search confirms the largest two-mode ratio, and 2000 random spectra test the ceiling and the thermal inequalities. For modes at 35 and 75 meV the output gives $S_{\rm tot}=11.66$ and $S_{\rm 1D}=12.20$, an overestimate of 4.6 %. It also estimates how phonon bands change the ratio, how changed initial modes shift the mean phonon number, and how anharmonic bonds shift $\omega_{\rm eff}$; with four equal bonds sharing the relaxation energy, this last shift is larger in size than the overestimate.

## Numerical verification

```python
"""Result under test: the one-dimensional Huang-Rhys factor
    S_1D = w_eff*DQ^2/(2*hbar),  w_eff^2 = sum(w_k^2*DQ_k^2)/DQ^2,
is never below the multimode sum S_tot = sum(w_k*DQ_k^2)/(2*hbar).
w_k: normal-mode frequencies; DQ_k: mass-weighted displacements between
the two minima; DQ^2 = sum(DQ_k^2).  Energies hbar*w are in meV and
displacements in amu^(1/2) Angstrom.  W is the thermal sum
sum(S_k*coth(hbar*w_k/2kT)); exp(-W) is the zero-phonon weight at T = 0, or
for a dense spectrum with weak coupling to each mode, but not in general for
a few strongly coupled modes at T > 0.  sigma is the rms width of the optical
line.
The example is a two-mode model in the rough regime of a deep acceptor in GaN.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(7)
MEV = 1e-3 * const.e
HBAR2 = const.hbar**2 / (const.atomic_mass * const.angstrom**2) / MEV
KB = const.k / MEV


def partial_factors(energy, disp):
    return energy * disp**2 / (2 * HBAR2)


def effective_energy(energy, disp):
    return np.sqrt(np.sum(energy**2 * disp**2) / np.sum(disp**2))


def coth_factor(energy, temperature):
    if temperature == 0:
        return np.ones_like(energy)
    return 1 / np.tanh(energy / (2 * KB * temperature))


def exponent_and_width(energy, factors, temperature):
    thermal = factors * coth_factor(energy, temperature)
    return np.sum(thermal), np.sqrt(np.sum(thermal * energy**2))


# --- Random coupled Hessian: energy scan against normal modes (hbar = 1)
for trial in range(200):
    size = 8
    root = rng.normal(size=(size, size))
    hessian = root @ root.T + 0.05 * np.eye(size)
    shift = rng.normal(size=size)
    length = np.linalg.norm(shift)
    path = np.linspace(-1, 1, 9)
    scan = [0.5 * (t * shift) @ hessian @ (t * shift) for t in path]
    curvature = 2 * np.polyfit(path * length, scan, 2)[0]
    squares, modes = np.linalg.eigh(hessian)
    freq, comp = np.sqrt(squares), modes.T @ shift
    weighted = np.sum(freq**2 * comp**2) / np.sum(comp**2)
    assert abs(curvature / weighted - 1) < 1e-9
    s_scan = np.sqrt(curvature) * length**2 / 2
    s_modes = np.sum(freq * comp**2) / 2
    assert s_scan > s_modes
    p = comp**2 / length**2
    mean = p @ freq
    spread = p @ (freq - mean)**2
    assert abs(s_scan / s_modes - np.sqrt(1 + spread / mean**2)) < 1e-8

# --- Equality when all displaced modes share one frequency
same_e, same_d = np.array([40., 40., 90.]), np.array([0.7, 1.1, 0.])
same_eff = effective_energy(same_e, same_d)
same_1d = partial_factors(same_eff, np.linalg.norm(same_d))
assert abs(same_1d / partial_factors(same_e, same_d).sum() - 1) < 1e-12

# --- Worked example
energy = np.array([35., 75.])
disp = np.array([1.5, 0.5])
total_disp = np.linalg.norm(disp)
s_k = partial_factors(energy, disp)
s_tot = s_k.sum()
steps = np.linspace(0, 1, 11)
path_energy = [np.sum((energy * t * disp)**2) / (2 * HBAR2) for t in steps]
fit = np.polyfit(steps * total_disp, path_energy, 2)[0]
e_eff = np.sqrt(2 * fit * HBAR2)
s_1d = partial_factors(e_eff, total_disp)
ratio = s_1d / s_tot
e_rel = path_energy[-1]
e_mean_s = np.sum(s_k * energy) / s_tot
assert abs(s_1d * e_eff / e_rel - 1) < 1e-9
assert abs(np.sum(s_k * energy) / e_rel - 1) < 1e-9
assert abs(e_rel / e_mean_s / s_tot - 1) < 1e-9
gap_term = s_k[0] * s_k[1] * (energy[1] - energy[0])**2 / np.prod(energy)
assert abs((s_1d**2 - s_tot**2) / gap_term - 1) < 1e-7


# --- Franck-Condon moments by diagonalizing a displaced oscillator
def franck_condon(quantum, factor, temperature, size=220, kept=45):
    n = np.arange(size)
    x = np.diag(np.sqrt(n[1:] / 2), 1)
    x = x + x.T
    d = np.sqrt(2 * factor)
    final = np.diag(n + 0.5) - d * x + 0.5 * d**2 * np.eye(size)
    levels, vectors = np.linalg.eigh(final)
    prob = vectors[:kept, :]**2
    if temperature == 0:
        pop = (n[:kept] == 0).astype(float)
    else:
        pop = np.exp(-n[:kept] * quantum / (KB * temperature))
    pop /= pop.sum()
    change = levels[None, :] - (n[:kept, None] + 0.5)
    first = np.sum(pop[:, None] * prob * change)
    second = np.sum(pop[:, None] * prob * change**2)
    return first, second - first**2, prob[0, 0]


all_e, all_s = np.append(energy, e_eff), np.append(s_k, s_1d)
for temperature in (0, 300):
    fc = np.array([franck_condon(e, s, temperature)
                   for e, s in zip(all_e, all_s)])
    assert np.allclose(fc[:, 0], all_s, rtol=1e-6)
    assert np.allclose(fc[:, 1], all_s * coth_factor(all_e, temperature),
                       rtol=1e-6)
    w_form, sig_form = exponent_and_width(energy, s_k, temperature)
    assert abs(fc[:2, 1].sum() / w_form - 1) < 1e-6
    assert abs(np.sqrt(fc[:2, 1] @ energy**2) / sig_form - 1) < 1e-6
    if temperature == 0:
        zpl_multi, zpl_1d = fc[0, 2] * fc[1, 2], fc[2, 2]
assert abs(zpl_multi / np.exp(-s_tot) - 1) < 1e-6
assert abs(zpl_1d / np.exp(-s_1d) - 1) < 1e-6

# --- Largest overestimate at fixed frequencies, by numerical search
r = energy[1] / energy[0]


def two_mode_ratio(p):
    d = np.sqrt(np.array([p, 1 - p]))
    return (partial_factors(effective_energy(energy, d), 1.0)
            / partial_factors(energy, d).sum())


best = minimize_scalar(lambda p: -two_mode_ratio(p), bounds=(0.01, 0.99),
                       method="bounded", options={"xatol": 1e-10})
p_worst, ratio_worst = best.x, -best.fun
assert abs(p_worst - r / (1 + r)) < 1e-5
assert abs(ratio_worst - (1 + r) / (2 * np.sqrt(r))) < 1e-9
assert abs(p_worst * energy[0] / ((1 - p_worst) * energy[1]) - 1) < 1e-4

# --- Random spectra: ceiling, and thermal inequalities
for trial in range(2000):
    count = rng.integers(2, 8)
    e = rng.uniform(10, 100, count)
    d = rng.normal(size=count)
    temp = rng.uniform(5, 1500)
    s, eff = partial_factors(e, d), effective_energy(e, d)
    s_one = partial_factors(eff, np.linalg.norm(d))
    low, high = e.min(), e.max()
    assert s_one / s.sum() <= (low + high) / (2 * np.sqrt(low * high)) + 1e-12
    w_m, sig_m = exponent_and_width(e, s, temp)
    w_o, sig_o = exponent_and_width(eff, s_one, temp)
    assert w_o >= w_m * (1 - 1e-12) and sig_o <= sig_m * (1 + 1e-12)
hot_m = exponent_and_width(energy, s_k, 3e4)[0]
hot_o = exponent_and_width(e_eff, s_1d, 3e4)[0]
assert abs(hot_o / hot_m - 1) < 1e-4

# --- Neglected effect 1: each mode spread into a uniform band
widths = np.array([30., 20.])
mid = (np.arange(4000) + 0.5) / 4000 - 0.5
band_e = (energy[:, None] + widths[:, None] * mid).ravel()
band_d = np.repeat(disp / np.sqrt(4000), 4000)
band_s = partial_factors(band_e, band_d).sum()
band_1d = partial_factors(effective_energy(band_e, band_d), total_disp)
band_ratio = band_1d / band_s
assert abs(band_s / s_tot - 1) < 1e-9 and band_ratio > ratio

# --- Neglected effect 2: initial modes softer and rotated (2D wavefunction)
soft, angle = 0.90, np.radians(20)
turn = np.array([[np.cos(angle), -np.sin(angle)],
                 [np.sin(angle), np.cos(angle)]])


def mean_quanta(shape):
    axis = np.linspace(-9, 14, 288, endpoint=False)
    wave = 2 * np.pi * np.fft.fftfreq(axis.size, axis[1] - axis[0])
    x, y = np.meshgrid(axis, axis, indexing="ij")
    u, v = x - np.sqrt(2 * s_k[0]), y - np.sqrt(2 * s_k[1])
    psi = np.exp(-0.5 * (shape[0, 0] * u**2 + 2 * shape[0, 1] * u * v
                         + shape[1, 1] * v**2))
    trans = np.fft.fft2(psi)
    dx = np.fft.ifft2(1j * wave[:, None] * trans).real
    dy = np.fft.ifft2(1j * wave[None, :] * trans).real
    lowered = (x * psi + dx)**2 + (y * psi + dy)**2
    return 0.5 * lowered.sum() / np.sum(psi**2)


scale = np.diag(energy**-0.5)
shape = scale @ turn @ np.diag(soft * energy) @ turn.T @ scale
assert abs(mean_quanta(np.eye(2)) - s_tot) < 1e-7
extra_quanta = mean_quanta(shape) - s_tot
extra_formula = 0.25 * np.trace(shape + np.linalg.inv(shape)) - 1
assert abs(extra_quanta - extra_formula) < 1e-7

# --- Neglected effect 3: anharmonic bonds sharing the relaxation energy
bonds, depth = 4, 2000.0


def morse(x):
    return depth * (1 - np.exp(-x))**2


h = 1e-3
bond_curv = (morse(h) - 2 * morse(0) + morse(-h)) / h**2
x_bond = np.sqrt(2 * e_rel / bonds / bond_curv)
harmonic = 0.5 * bond_curv * x_bond**2
stretch = np.sqrt(morse(x_bond) / harmonic)
squeeze = np.sqrt(morse(-x_bond) / harmonic)
assert stretch < 1 < squeeze

# --- Output
print(f"hbar^2/(amu Angstrom^2) = {HBAR2:.4f} meV")
for i in range(2):
    print(f"mode {i+1}: energy = {energy[i]:.1f} meV, "
          f"DQ = {disp[i]:.2f} amu^1/2 A, S = {s_k[i]:.3f}")
print(f"total DQ = {total_disp:.4f} amu^1/2 A, DQ^2 = {total_disp**2:.3f} amu A^2")
p_k = disp**2 / total_disp**2
print(f"DQ^2 weights = {p_k[0]:.3f}, {p_k[1]:.3f}")
print(f"DQ^2-weighted mean energy = {p_k @ energy:.3f} meV")
print(f"DQ^2-weighted mean squared energy = {p_k @ energy**2:.1f} meV^2")
print(f"effective energy hbar*w_eff = {e_eff:.3f} meV")
print(f"S_k-weighted mean energy = {e_mean_s:.3f} meV")
print(f"relaxation energy = {e_rel:.2f} meV")
print(f"multimode sum S_tot = {s_tot:.3f}")
print(f"one-dimensional S_1D = {s_1d:.3f}")
print(f"difference S_1D - S_tot = {s_1d - s_tot:.3f}")
print(f"S_1D^2 - S_tot^2 = {s_1d**2 - s_tot**2:.3f}")
print(f"ratio S_1D/S_tot = {ratio:.4f}, overestimate = {100*(ratio-1):.2f} %")
print(f"frequency ratio r = {r:.4f}")
print(f"worst case: weight of mode 1 = {p_worst:.4f}, ratio = {ratio_worst:.4f}")
for q in (2, 3, 5):
    print(f"ceiling of S_1D/S_tot for r = {q}: {(1+q)/(2*np.sqrt(q)):.4f}")
print(f"zero-phonon weight at 0 K, multimode = {zpl_multi:.3e}")
print(f"zero-phonon weight at 0 K, one-dimensional = {zpl_1d:.3e}")
print(f"zero-phonon weight ratio 1D/multimode = {zpl_1d/zpl_multi:.3f}")
for temperature in (0, 300):
    wm, sm = exponent_and_width(energy, s_k, temperature)
    wo, so = exponent_and_width(e_eff, s_1d, temperature)
    print(f"{temperature} K: W multimode = {wm:.3f}, W 1D = {wo:.3f}, "
          f"ratio = {wo/wm:.4f}")
    print(f"{temperature} K: sigma multimode = {sm:.1f} meV, 1D = {so:.1f} meV, "
          f"ratio = {so/sm:.4f}")
print(f"band full widths = {widths[0]:.0f}, {widths[1]:.0f} meV: "
      f"S_1D/S_tot = {band_ratio:.4f}")
print(f"initial modes: frequency factor = {soft:.2f}, "
      f"rotation = {np.degrees(angle):.0f} deg")
print(f"extra mean quanta from changed modes = {extra_quanta:.4f}")
print(f"Morse estimate: {bonds} bonds, depth = {depth/1000:.1f} eV each")
print(f"w_eff change, all bonds stretched = {100*(stretch-1):.1f} %")
print(f"w_eff change, all bonds compressed = {100*(squeeze-1):+.1f} %")
print("every check passed")
```

It prints:

```
hbar^2/(amu Angstrom^2) = 4.1802 meV
mode 1: energy = 35.0 meV, DQ = 1.50 amu^1/2 A, S = 9.419
mode 2: energy = 75.0 meV, DQ = 0.50 amu^1/2 A, S = 2.243
total DQ = 1.5811 amu^1/2 A, DQ^2 = 2.500 amu A^2
DQ^2 weights = 0.900, 0.100
DQ^2-weighted mean energy = 39.000 meV
DQ^2-weighted mean squared energy = 1665.0 meV^2
effective energy hbar*w_eff = 40.804 meV
S_k-weighted mean energy = 42.692 meV
relaxation energy = 497.89 meV
multimode sum S_tot = 11.662
one-dimensional S_1D = 12.202
difference S_1D - S_tot = 0.540
S_1D^2 - S_tot^2 = 12.876
ratio S_1D/S_tot = 1.0463, overestimate = 4.63 %
frequency ratio r = 2.1429
worst case: weight of mode 1 = 0.6818, ratio = 1.0735
ceiling of S_1D/S_tot for r = 2: 1.0607
ceiling of S_1D/S_tot for r = 3: 1.1547
ceiling of S_1D/S_tot for r = 5: 1.3416
zero-phonon weight at 0 K, multimode = 8.613e-06
zero-phonon weight at 0 K, one-dimensional = 5.021e-06
zero-phonon weight ratio 1D/multimode = 0.583
0 K: W multimode = 11.662, W 1D = 12.202, ratio = 1.0463
0 K: sigma multimode = 155.4 meV, 1D = 142.5 meV, ratio = 0.9171
300 K: W multimode = 18.482, W 1D = 18.545, ratio = 1.0034
300 K: sigma multimode = 183.5 meV, 1D = 175.7 meV, ratio = 0.9578
band full widths = 30, 20 meV: S_1D/S_tot = 1.0683
initial modes: frequency factor = 0.90, rotation = 20 deg
extra mean quanta from changed modes = 0.0414
Morse estimate: 4 bonds, depth = 2.0 eV each
w_eff change, all bonds stretched = -11.5 %
w_eff change, all bonds compressed = +13.6 %
every check passed
```
